**Transfer-length fit with gaps shorter than drawn**

When every gap is shorter than drawn by $\delta$, a fit against drawn gaps underestimates each contact resistance by $R_{\rm sh}\delta/(2W)$, where $R_{\rm sh}$ is the film sheet resistance and $W$ the contact width. The program solves a resistor network of the complete device and compares the fitted contact resistance with the analytic value for the real contact. For 500 ohm per square, 100 µm and 0.2 µm, both the network and the formula give a bias of −0.500 ohm per contact. The program asserts that the fitted sheet resistance is unchanged, that the data remain on a straight line, and that a device with correct gaps and lower contact resistivity gives the same resistances within 1 milliohm. It also asserts that a changed film under the metal leaves the bias unaltered, and that a proportional gap error alters the slope but not the contact resistance. Simulated repeated fits agree within 3% with the formulas for random gap and sheet-resistance errors. Halving the network step shifts the fitted contact resistance by 0.75 milliohm in magnitude. The estimates for self-heating, velocity saturation and measurement at 400 K rest on rough inputs and are printed without an independent test.

## Program and output

```python
# Result under test: if every gap of a transfer-length structure is shorter
# than drawn by SHORT, a fit against drawn gaps underestimates the resistance
# of each contact by RSH*SHORT/(2*WIDTH).
# RSH: film sheet resistance (ohm per square); WIDTH: contact width (um);
# RHO_C: specific contact resistivity (ohm um^2); PAD: real contact length (um);
# transfer length = sqrt(RHO_C/RSH). Lengths are in um unless stated.
# The independent side is a resistor network of the complete device.
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

RSH, WIDTH, SHORT = 500.0, 100.0, 0.2
RHO_C_CM2 = 5e-6
RHO_C = RHO_C_CM2 * 1e8
PAD_DRAWN = 50.0
PAD = PAD_DRAWN + SHORT
DRAWN = np.array([5.0, 10.0, 15.0, 20.0, 25.0, 30.0])
REAL = DRAWN - SHORT


def device_resistance(gap, rho=RHO_C, under=RSH, metal=0.0, step=0.02):
    """Resistance between the outer ends of two contacts, from node equations.
    under: film sheet resistance below metal; metal: metal sheet resistance."""
    n = int(round(PAD / step))
    left = np.arange(n)
    right = n + left
    film = np.full(n - 1, WIDTH / (under * step))
    start = [left[:-1], right[:-1], np.array([n - 1])]
    end = [left[1:], right[1:], np.array([n])]
    middle = WIDTH / (RSH * gap + under * step)
    conduct = [film, film, np.array([middle])]
    if metal > 0:
        top_left, top_right = 2 * n + left, 3 * n + left
        size = 4 * n
        strip = np.full(n - 1, WIDTH / (metal * step))
        start += [top_left[:-1], top_right[:-1]]
        end += [top_left[1:], top_right[1:]]
        conduct += [strip, strip]
    else:
        top_left, top_right = np.full(n, 2 * n), np.full(n, 2 * n + 1)
        size = 2 * n + 2
    leak = np.full(n, step * WIDTH / rho)
    start += [left, right]
    end += [top_left, top_right]
    conduct += [leak, leak]
    i, j, g = map(np.concatenate, (start, end, conduct))
    rows = np.concatenate([i, j, i, j])
    cols = np.concatenate([i, j, j, i])
    vals = np.concatenate([g, g, -g, -g])
    matrix = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsc()
    current = np.zeros(size - 1)
    current[2 * n] = 1.0
    # The last node is the grounded outlet.
    volts = spsolve(matrix[:-1, :-1].tocsc(), current,
                    permc_spec="MMD_AT_PLUS_A")
    return volts[2 * n]


def sweep(gaps, **options):
    return np.array([device_resistance(gap, **options) for gap in gaps])


def fit(gaps, resistance):
    """Return fitted sheet resistance and resistance per contact."""
    slope, intercept = np.polyfit(gaps, resistance, 1)
    return slope * WIDTH, intercept / 2


def contact_formula(rho, sheet):
    length = np.sqrt(rho / sheet)
    return sheet * length / WIDTH / np.tanh(PAD / length)


transfer = np.sqrt(RHO_C / RSH)
rc_true = contact_formula(RHO_C, RSH)
predicted = -RSH * SHORT / (2 * WIDTH)
measured = sweep(REAL)
rsh_fit, rc_fit = fit(DRAWN, measured)
rsh_good, rc_good = fit(REAL, measured)
bias = rc_fit - rc_true

# Network discretization shifts a contact by a few tenths of a milliohm.
assert abs(rc_good - rc_true) < 1e-3
assert abs(bias - predicted) < 1e-3
assert abs(rsh_fit - RSH) < 1e-3
line = 2 * rc_fit + rsh_fit * DRAWN / WIDTH
residual = np.max(np.abs(measured - line))
assert residual < 1e-6
coarse = fit(DRAWN, sweep(REAL, step=0.04))[1]
mesh_shift = rc_fit - coarse
assert abs(mesh_shift) < 2e-3

# Apparent transfer length and contact resistivity.
transfer_fit = rc_fit * WIDTH / rsh_fit
rho_fit = rsh_fit * transfer_fit**2
assert abs(transfer_fit - (transfer - SHORT / 2)) < 2e-4
assert abs(rho_fit / (RSH * (transfer - SHORT / 2)**2) - 1) < 5e-4

# Correct gaps with a better contact must imitate the faulty data.
rho_twin = RSH * (transfer - SHORT / 2)**2
twin = sweep(DRAWN, rho=rho_twin)
twin_difference = np.max(np.abs(twin - measured))
assert twin_difference < 1e-3

# Altered film below the metal must leave the bias unchanged.
under_sheet = 250.0
rc_altered = contact_formula(RHO_C, under_sheet)
fit_altered = fit(DRAWN, sweep(REAL, under=under_sheet))[1]
bias_altered = fit_altered - rc_altered
assert abs(bias_altered - predicted) < 1e-3

# Proportional shortening must change the slope, not the intercept.
fraction = 0.02
rsh_prop, rc_prop = fit(DRAWN, sweep(DRAWN * (1 - fraction)))
assert abs(rc_prop - rc_true) < 1e-3
assert abs(rsh_prop - RSH * (1 - fraction)) < 1e-3

# Random errors: intercept weights against simulated repeated fits.
mean_gap = DRAWN.mean()
spread = np.sum((DRAWN - mean_gap)**2)
weights = 1 / len(DRAWN) - mean_gap * (DRAWN - mean_gap) / spread
assert abs(weights.sum() - 1) < 1e-12
gap_sigma, sheet_sigma = 0.05, 0.01
err_gap = gap_sigma * RSH / WIDTH * np.sqrt(np.sum(weights**2)) / 2
err_sheet = (sheet_sigma * RSH / WIDTH
             * np.sqrt(np.sum((weights * REAL)**2)) / 2)
rng = np.random.default_rng(7)
noise = rng.normal(size=(len(DRAWN), 40000))
trial_gap = 2 * rc_true + RSH * (REAL[:, None] + gap_sigma * noise) / WIDTH
trial_sheet = (2 * rc_true
               + RSH * (1 + sheet_sigma * noise) * REAL[:, None] / WIDTH)
for trial, expected in ((trial_gap, err_gap), (trial_sheet, err_sheet)):
    simulated = np.std(np.polyfit(DRAWN, trial, 1)[1] / 2)
    # Sampling error of the standard deviation is about 0.4 percent.
    assert abs(simulated / expected - 1) < 0.03

# Metal resistance, with current taken evenly across the full width of the
# outer pad ends; the bound below doesn't hold for a needle contact.
metal_sheet = 0.1
metal_shift = fit(DRAWN, sweep(REAL, metal=metal_sheet))[1] - rc_fit
metal_bound = metal_sheet * PAD / WIDTH
assert 0.9 * metal_bound < metal_shift < metal_bound

# Mesa undercut on both sides raises every resistance by one factor.
undercut = 0.2
width_shift = fit(DRAWN, measured * WIDTH / (WIDTH - 2 * undercut))[1] - rc_fit

# Rough device-physics estimates at the test current.
test_current, mobility, v_sat = 1e-3, 1500.0, 1.5e7
density = 1 / (constants.e * RSH * mobility)
field = test_current * RSH / (WIDTH * 1e-4)
saturation = field * mobility / v_sat
k_substrate, temp_ref, temp_power, temp_hot = 35.0, 300.0, 2.0, 400.0
film_resistance = RSH * REAL / WIDTH
power = test_current**2 * film_resistance
heating = power / (2 * k_substrate * np.sqrt(WIDTH * REAL) * 1e-6)
heated = measured + film_resistance * temp_power * heating / temp_ref
heat_shift = fit(DRAWN, heated)[1] - rc_fit
bias_hot = predicted * (temp_hot / temp_ref)**temp_power

print(f"Sheet resistance: {RSH:.0f} ohm per square")
print(f"Contact width: {WIDTH:.0f} um; gap shortening: {SHORT:.1f} um")
print(f"Contact resistivity, input: {RHO_C_CM2:.2e} ohm cm2")
print(f"Contact length drawn, real: {PAD_DRAWN:.1f}, {PAD:.1f} um")
print(f"True transfer length: {transfer:.3f} um")
print(f"True resistance per contact: {rc_true:.3f} ohm")
for drawn, real, value in zip(DRAWN, REAL, measured):
    print(f"Gap drawn {drawn:.0f} um, real {real:.1f} um: R = {value:.2f} ohm")
print(f"Missing film resistance per gap: {RSH * SHORT / WIDTH:.3f} ohm")
print(f"Fitted intercept, drawn gaps: {2 * rc_fit:.3f} ohm")
print(f"Fitted sheet resistance: {rsh_fit:.2f} ohm per square")
print(f"Fitted resistance per contact: {rc_fit:.3f} ohm")
print(f"Bias per contact, network: {bias:.3f} ohm")
print(f"Bias per contact, formula: {predicted:.3f} ohm")
print(f"Bias times width: {predicted * WIDTH / 1000:.3f} ohm mm")
print(f"Relative bias of contact resistance: {100 * bias / rc_true:.1f} %")
print(f"Fit with real gaps, per contact: {rc_good:.3f} ohm")
print(f"Shift on halving network step: {1000 * mesh_shift:.2f} milliohm")
print(f"Largest residual of straight line: {residual:.1e} ohm")
print(f"Fitted transfer length: {transfer_fit:.3f} um")
print(f"Fitted contact resistivity: {rho_fit * 1e-8:.2e} ohm cm2")
print(f"Relative bias of resistivity: {100 * (rho_fit / RHO_C - 1):.1f} %")
print(f"Imitating device, resistivity: {rho_twin * 1e-8:.2e} ohm cm2")
print(f"Imitating device, largest change: {1000 * twin_difference:.2f} milliohm")
print(f"Altered film under metal: {under_sheet:.0f} ohm per square")
print(f"True contact, altered film: {rc_altered:.3f} ohm")
print(f"Bias with altered film: {bias_altered:.3f} ohm")
print(f"Proportional shortening: {100 * fraction:.0f} %")
print(f"  fitted sheet resistance: {rsh_prop:.1f} ohm per square")
print(f"  fitted contact resistance: {rc_prop:.3f} ohm")
print("Intercept weights:", " ".join(f"{w:.3f}" for w in weights))
print(f"Random gap error {gap_sigma:.2f} um rms: {err_gap:.3f} ohm rms")
print(f"Sheet scatter in gaps only {100 * sheet_sigma:.0f} % rms: {err_sheet:.3f} ohm rms")
print(f"Metal sheet resistance: {metal_sheet:.1f} ohm per square")
print(f"Metal shift per contact: {metal_shift:+.3f} ohm")
print(f"Simple upper bound of metal shift: {metal_bound:.3f} ohm")
print(f"Undercut {undercut:.1f} um per side, shift: {width_shift:+.3f} ohm")
print(f"Test current: {1000 * test_current:.0f} mA; field: {field:.0f} V/cm")
print(f"Rough mobility: {mobility:.0f} cm2/Vs; density: {density:.1e} cm-2")
print(f"Rough saturation velocity: {v_sat:.1e} cm/s")
print(f"Ratio of drift to saturation velocity: {100 * saturation:.2f} %")
print(f"Rough substrate conductivity: {k_substrate:.0f} W/(m K)")
print(f"Self-heating of longest gap: {heating[-1]:.3f} K")
print(f"Self-heating shift per contact: {heat_shift:+.4f} ohm")
print(f"Rough sheet-resistance law: T to the power {temp_power:.0f}")
print(f"Bias at {temp_ref:.0f} K: {predicted:.2f} ohm")
print(f"Bias at {temp_hot:.0f} K: {bias_hot:.2f} ohm")
print("all good")
```

Printed output:

```
Sheet resistance: 500 ohm per square
Contact width: 100 um; gap shortening: 0.2 um
Contact resistivity, input: 5.00e-06 ohm cm2
Contact length drawn, real: 50.0, 50.2 um
True transfer length: 1.000 um
True resistance per contact: 5.000 ohm
Gap drawn 5 um, real 4.8 um: R = 34.00 ohm
Gap drawn 10 um, real 9.8 um: R = 59.00 ohm
Gap drawn 15 um, real 14.8 um: R = 84.00 ohm
Gap drawn 20 um, real 19.8 um: R = 109.00 ohm
Gap drawn 25 um, real 24.8 um: R = 134.00 ohm
Gap drawn 30 um, real 29.8 um: R = 159.00 ohm
Missing film resistance per gap: 1.000 ohm
Fitted intercept, drawn gaps: 9.000 ohm
Fitted sheet resistance: 500.00 ohm per square
Fitted resistance per contact: 4.500 ohm
Bias per contact, network: -0.500 ohm
Bias per contact, formula: -0.500 ohm
Bias times width: -0.050 ohm mm
Relative bias of contact resistance: -10.0 %
Fit with real gaps, per contact: 5.000 ohm
Shift on halving network step: -0.75 milliohm
Largest residual of straight line: 1.7e-08 ohm
Fitted transfer length: 0.900 um
Fitted contact resistivity: 4.05e-06 ohm cm2
Relative bias of resistivity: -19.0 %
Imitating device, resistivity: 4.05e-06 ohm cm2
Imitating device, largest change: 0.06 milliohm
Altered film under metal: 250 ohm per square
True contact, altered film: 3.536 ohm
Bias with altered film: -0.500 ohm
Proportional shortening: 2 %
  fitted sheet resistance: 490.0 ohm per square
  fitted contact resistance: 5.000 ohm
Intercept weights: 0.667 0.467 0.267 0.067 -0.133 -0.333
Random gap error 0.05 um rms: 0.116 ohm rms
Sheet scatter in gaps only 1 % rms: 0.314 ohm rms
Metal sheet resistance: 0.1 ohm per square
Metal shift per contact: +0.049 ohm
Simple upper bound of metal shift: 0.050 ohm
Undercut 0.2 um per side, shift: +0.018 ohm
Test current: 1 mA; field: 50 V/cm
Rough mobility: 1500 cm2/Vs; density: 8.3e+12 cm-2
Rough saturation velocity: 1.5e+07 cm/s
Ratio of drift to saturation velocity: 0.50 %
Rough substrate conductivity: 35 W/(m K)
Self-heating of longest gap: 0.039 K
Self-heating shift per contact: -0.0034 ohm
Rough sheet-resistance law: T to the power 2
Bias at 300 K: -0.50 ohm
Bias at 400 K: -0.89 ohm
all good
```
